# Interaction Energy of Parallel Dipolar Wires in a Square Supercell: verification in Python

```python
"""
Result under test: parallel neutral wires with transverse dipole p per unit
length on a square lattice (cell area A), inside a conducting boundary, have
the interaction energy  -pi p^2 / A  per wire and per unit length (Gaussian).
Symbols: L cell side, lam line charge (e/nm), z = x + i y transverse position,
M_k = sum lam z^k, S4 = sum of (m + i n)^-4 over nonzero integer pairs,
alpha transverse polarizability per unit length (an area).
Energies per length are in e^2/nm^2 until multiplied by coulomb (eV nm).
"""
import numpy as np
from scipy import constants as const
from scipy.special import exp1, k0
from scipy.optimize import minimize_scalar

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
debye = 1e-21 / const.c / const.e * 1e9                      # e nm


def periodic_energy(z, lam, side_x, side_y, width, gmax):
    """Energy per length of smeared line charges, zero wave vector omitted."""
    nx = int(np.ceil(gmax * side_x / (2 * np.pi)))
    ny = int(np.ceil(gmax * side_y / (2 * np.pi)))
    gx, gy = np.meshgrid(2 * np.pi * np.arange(-nx, nx + 1) / side_x,
                         2 * np.pi * np.arange(-ny, ny + 1) / side_y)
    g2 = gx**2 + gy**2
    rho = sum(q * np.exp(-1j * (gx * w.real + gy * w.imag))
              for q, w in zip(lam, z)) * np.exp(-g2 * width**2 / 4)
    keep = g2 > 0
    return 2 * np.pi / (side_x * side_y) * np.sum(
        np.abs(rho[keep])**2 / g2[keep])


def isolated_energy(z, lam, width):
    """Energy per length of the same smeared charges standing alone."""
    total = 0.0
    for i in range(len(z)):
        for j in range(len(z)):
            d = abs(z[i] - z[j])
            if d < 1e-12:
                v = np.euler_gamma - np.log(2 * width**2)
            else:
                v = -2 * np.log(d) - exp1(d**2 / (2 * width**2))
            total += 0.5 * lam[i] * lam[j] * v
    return total


def image_energy(z, lam, side_x, side_y, width=0.05, gmax=170.0):
    return (periodic_energy(z, lam, side_x, side_y, width, gmax)
            - isolated_energy(z, lam, width))


# ---- pair law of two parallel line dipoles, from four line charges
d = 1e-3
r12 = 1.3 * np.exp(0.4j)
pair = 0.0
for s1 in (1, -1):
    for s2 in (1, -1):
        pair += -2 * s1 * s2 / d**2 * np.log(abs(r12 + (s2 - s1) * d / 2))
pair_law = -2 * np.cos(0.8) / 1.3**2
assert abs(pair - pair_law) < 1e-4

# ---- dependence of the lattice sum on the shape of the stack (unit cell side)
m, n = np.meshgrid(np.arange(-20000, 20001), np.arange(-10, 11))
w = (m + 1j * n)[(m != 0) | (n != 0)]
strip_along = np.sum(w**-2.0).real
strip_across = np.sum((1j * w)**-2.0).real
m, n = np.meshgrid(np.arange(-60, 61), np.arange(-60, 61))
lattice = (m + 1j * n).ravel()
radius = 60.5
lattice = lattice[np.abs(lattice) < radius]
nonzero = lattice[np.abs(lattice) > 0]
disk_sum = np.sum(nonzero**-2.0).real
S4 = np.sum(nonzero**-4.0).real
assert abs(strip_along - np.pi) < 5e-3      # row ends cut at 20000 cells
assert abs(strip_across + np.pi) < 5e-3
assert abs(disk_sum) < 1e-10

# ---- finite stack of unit dipoles inside a grounded cylinder


def stack_potential(point, skipped, images):
    phi = 0.0
    for sign in (1, -1):
        source = lattice + sign * d / 2
        direct = np.abs(lattice - skipped) > 1e-9
        phi -= 2 * sign / d * np.sum(np.log(np.abs(point - source[direct])))
        if images:
            phi += 2 * sign / d * np.sum(np.log(np.abs(
                1 - point * np.conj(source) / radius**2)))
    return phi


def field_at(site, images):
    h = 1e-3
    return -(stack_potential(site + h, site, images)
             - stack_potential(site - h, site, images)) / (2 * h)


wall = stack_potential(radius * np.exp(0.37j), 1e6, True)
field_vacuum = field_at(0j, False)
field_centre = field_at(0j, True)
field_off = field_at(10 + 5j, True)
assert abs(wall) < 1e-6
assert abs(field_vacuum) < 1e-3
assert abs(field_centre - 2 * len(lattice) / radius**2) < 1e-3
assert abs(field_centre / (2 * np.pi) - 1) < 0.01   # count of sites in a disk
assert abs(field_off / (2 * np.pi) - 1) < 0.02      # rough edge of the stack

# ---- model chain: projected positions (nm) and charges (e) of one repeat
repeat = 0.26
atoms = [("H", 0.09 + 0.105j, 0.08), ("H", -0.09 + 0.105j, 0.08),
         ("C of CH2", 0.045j, -0.16), ("C of CF2", -0.045j, 0.40),
         ("F", 0.11 - 0.125j, -0.20), ("F", -0.11 - 0.125j, -0.20)]
z = np.array([a[1] for a in atoms])
charge = np.array([a[2] for a in atoms])
lam = charge / repeat
M1, M2, M3 = [np.sum(lam * z**k) for k in (1, 2, 3)]
p = abs(M1)
assert abs(np.sum(lam)) < 1e-12


def leading(side):
    return -np.pi * p**2 / side**2


def quartic(side, turn=0.0):
    phase = np.exp(4j * turn)
    return S4 / side**4 * (phase * (1.5 * M2**2 - 2 * M1 * M3)).real


sides = (1.0, 2.0, 4.0)
numeric, rest = {}, {}
for side in sides:
    numeric[side] = image_energy(z, lam, side, side)
    rest[side] = numeric[side] - leading(side) - quartic(side)
    assert abs(rest[side] / leading(side)) < 1e-3 / side**6
order = np.log2(abs(rest[1.0] / rest[2.0]))
assert 7 < order < 9
turn = 0.3
turned = image_energy(z * np.exp(1j * turn), lam, 2.0, 2.0)
assert abs(turned - leading(2.0) - quartic(2.0, turn)) < 1e-4 * abs(leading(2.0))
finer = image_energy(z, lam, 2.0, 2.0, gmax=220.0)
narrower = image_energy(z, lam, 2.0, 2.0, width=0.04, gmax=220.0)
assert abs(finer - numeric[2.0]) < 1e-10
assert abs(narrower - numeric[2.0]) < 1e-10

# ---- rectangular cell: only the mean over two directions keeps the law
gap = 0.05
pair_z = np.array([gap / 2, -gap / 2], dtype=complex)
pair_lam = np.array([p / gap, -p / gap])
rect_unit = np.pi * p**2 / (2.0 * 4.0)
rect_x = image_energy(pair_z, pair_lam, 2.0, 4.0) / rect_unit
rect_y = image_energy(1j * pair_z, pair_lam, 2.0, 4.0) / rect_unit
assert abs((rect_x + rect_y) / 2 + 1) < 2e-3
assert abs(rect_x - rect_y) > 0.1

# ---- polarizable wire: minimize with the numerically found image energy
L = 2.0
area = L**2
alpha = 0.02
stiff = image_energy(pair_z, pair_lam, L, L) / p**2
best = minimize_scalar(lambda q: (q - p)**2 / (2 * alpha) + stiff * q**2,
                       bracket=(0.9 * p, 1.2 * p))
enhance = 1 / (1 - 2 * np.pi * alpha / area)
assert abs(best.fun / (leading(L) * enhance) - 1) < 1e-3
assert abs(best.x / (p * enhance) - 1) < 1e-3

# ---- axial modulation: alternating point charges against the K0 series
r = 0.3
g = 2 * np.pi / repeat
k = np.arange(-20000, 20001)
weight = np.where(np.abs(k) == 20000, 0.5, 1.0) * (-1.0)**k
direct = np.sum(weight / np.sqrt(r**2 + (k * repeat / 2)**2))
series = 8 / repeat * sum(k0(q * g * r) for q in (1, 3, 5))
assert abs(direct / series - 1) < 1e-4
clear = L - 0.22
lam_abs = np.sum(np.abs(lam))
axial = 8 * lam_abs**2 * k0(g * clear) * coulomb * repeat     # eV per repeat
ionization = 10.0
kappa = np.sqrt(2 * const.m_e * ionization * const.e) / const.hbar * 1e-9
tunnel = np.exp(-kappa * clear)

# ---- printed numbers
to_mev = coulomb * repeat * 1e3
print(f"e^2/(4 pi eps0) = {coulomb:.6f} eV nm")
print(f"pair energy, unit dipoles, r=1.3, angle 0.4 rad: {pair:.5f}, law {pair_law:.5f}")
print("LATTICE SUMS of Re(1/w^2), unit cell side")
print(f"  circular stack {disk_sum:.1e}")
print(f"  strip long along p {strip_along:.4f}, across p {strip_across:.4f}")
print(f"  S4 = {S4:.5f}")
print("GROUNDED CYLINDER, unit dipoles and cell side")
print(f"  radius {radius}, wires {len(lattice)}, 2 pi = {2*np.pi:.4f}")
print(f"  central field without wall {field_vacuum:.1e}")
print(f"  central field with wall {field_centre:.4f}")
print(f"  field at site (10,5) with wall {field_off:.4f}")
print("MODEL CHAIN (rough inputs)")
for name, pos, q in atoms:
    print(f"  {name}: x={pos.real:.3f} nm, y={pos.imag:.3f} nm, q={q:.2f} e")
print(f"  repeat {repeat} nm, dipole per repeat {p*repeat:.4f} e nm")
print(f"  dipole per repeat {p*repeat/debye:.3f} D")
print(f"  dipole per length p = {p:.4f} e")
print(f"  M2 = {M2.real:.6f} e nm, M3 = {M3.imag:.6f} i e nm^2")
print("IMAGE ENERGY, meV per repeat")
for side in sides:
    print(f"  L={side:.0f} nm: numeric {numeric[side]*to_mev:.5f}, "
          f"-pi p^2/A {leading(side)*to_mev:.5f}")
    print(f"    L^-4 term {quartic(side)*to_mev:.5f}, "
          f"remainder {rest[side]*to_mev:.2e}")
print(f"  remainder falls as L^-{order:.2f}")
print(f"  L=2 nm, chain turned by {turn} rad: {turned*to_mev:.5f}")
print(f"  shift on raising cutoff 170 to 220 /nm: {(finer-numeric[L])*to_mev:.1e}")
print(f"  shift on smearing 0.05 to 0.04 nm: {(narrower-numeric[L])*to_mev:.1e}")
print("RECTANGULAR CELL 2 x 4 nm, energy in units of pi p^2/A")
print(f"  p along short side {rect_x:.4f}, along long side {rect_y:.4f}")
print(f"  mean {(rect_x+rect_y)/2:.4f}")
print("EXAMPLE AT L = 2 nm")
print(f"  -pi p^2/A = {leading(L)*coulomb*1e3:.3f} meV/nm")
print(f"  local field {2*np.pi*p/area*coulomb*10:.3f} MV/cm")
side_1mev = np.sqrt(np.pi * p**2 * to_mev)
print(f"  side for a 1 meV per repeat leading term: {side_1mev:.2f} nm")
print("NEGLECTED EFFECTS AT L = 2 nm")
print(f"  L^-4 term / leading term: {100*quartic(L)/leading(L):.3f} %")
print(f"  alpha = {alpha} nm^2, 2 pi alpha/A = {2*np.pi*alpha/area:.5f}")
print(f"  polarizable energy {leading(L)*enhance*to_mev:.4f} meV per repeat")
print(f"  change by polarization {100*(enhance-1):.2f} %")
print(f"  closest image distance of F atoms {clear:.2f} nm")
print(f"  axial modulation, all charge pairs put at that distance: {axial:.1e} eV per repeat")
print(f"  tunnelling: {ionization:.0f} eV barrier, kappa {kappa:.2f} /nm, "
      f"amplitude {tunnel:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
e^2/(4 pi eps0) = 1.439965 eV nm
pair energy, unit dipoles, r=1.3, angle 0.4 rad: -0.82450, law -0.82450
LATTICE SUMS of Re(1/w^2), unit cell side
  circular stack -4.4e-16
  strip long along p 3.1395, across p -3.1395
  S4 = 3.15121
GROUNDED CYLINDER, unit dipoles and cell side
  radius 60.5, wires 11513, 2 pi = 6.2832
  central field without wall 7.5e-06
  central field with wall 6.2908
  field at site (10,5) with wall 6.2909
MODEL CHAIN (rough inputs)
  H: x=0.090 nm, y=0.105 nm, q=0.08 e
  H: x=-0.090 nm, y=0.105 nm, q=0.08 e
  C of CH2: x=0.000 nm, y=0.045 nm, q=-0.16 e
  C of CF2: x=-0.000 nm, y=-0.045 nm, q=0.40 e
  F: x=0.110 nm, y=-0.125 nm, q=-0.20 e
  F: x=-0.110 nm, y=-0.125 nm, q=-0.20 e
  repeat 0.26 nm, dipole per repeat 0.0416 e nm
  dipole per repeat 1.998 D
  dipole per length p = 0.1600 e
  M2 = 0.001754 e nm, M3 = 0.005030 i e nm^2
IMAGE ENERGY, meV per repeat
  L=1 nm: numeric -28.21786, -pi p^2/A -30.11029
    L^-4 term 1.90442, remainder -1.20e-02
  L=2 nm: numeric -7.40859, -pi p^2/A -7.52757
    L^-4 term 0.11903, remainder -4.70e-05
  L=4 nm: numeric -1.87445, -pi p^2/A -1.88189
    L^-4 term 0.00744, remainder -1.84e-07
  remainder falls as L^-7.99
  L=2 nm, chain turned by 0.3 rad: -7.48441
  shift on raising cutoff 170 to 220 /nm: 3.3e-13
  shift on smearing 0.05 to 0.04 nm: 1.7e-13
RECTANGULAR CELL 2 x 4 nm, energy in units of pi p^2/A
  p along short side -2.0947, along long side 0.0938
  mean -1.0004
EXAMPLE AT L = 2 nm
  -pi p^2/A = -28.952 meV/nm
  local field 3.619 MV/cm
  side for a 1 meV per repeat leading term: 5.49 nm
NEGLECTED EFFECTS AT L = 2 nm
  L^-4 term / leading term: -1.581 %
  alpha = 0.02 nm^2, 2 pi alpha/A = 0.03142
  polarizable energy -7.7717 meV per repeat
  change by polarization 3.24 %
  closest image distance of F atoms 1.78 nm
  axial modulation, all charge pairs put at that distance: 2.2e-18 eV per repeat
  tunnelling: 10 eV barrier, kappa 16.20 /nm, amplitude 3.0e-13
ALL CHECKS PASSED
```
